## Appendix: Response of the area gain of hemispherical-grain electrodes

### Area of the grained electrode

A flat lower electrode carries equal spherical caps of base radius $a$ and height $h\le a$ on a triangular lattice of pitch $p\ge 2a$. Each cap sits in a hexagonal cell of area $A=\sqrt3\,p^2/2$ and covers the fraction $f=\pi a^2/A$ of it. Its sphere has radius $R=(a^2+h^2)/(2h)$, so a curved area $2\pi Rh=\pi(a^2+h^2)$ replaces a disc of area $\pi a^2$. The electrode area is multiplied by

$$G_0=1+\frac{\pi h^2}{A}=1+f\,\frac{h^2}{a^2}.\tag{1}$$

Under these premises $G_0$ is largest for touching hemispheres ($h=a$, $p=2a$), where it equals $1+\pi/(2\sqrt3)$ = 1.907.

### Effect of the dielectric

The nitride-oxide dielectric is modelled as a conformal film with an assumed uniform permittivity $\varepsilon$. It fills all points within a distance $t$ of the lower electrode, and the upper electrode covers it. Both electrodes are ideal conductors. With $C$ the capacitance per cell, the capacitance gain $G=Ct/(\varepsilon A)$ is independent of $\varepsilon$.

The surface at distance $s$ from the lower electrode consists of spheres of radius $r=R+s$, cut by a plane raised by $s$. Its caps keep the height $h$, while their base radius grows to $a_s=\sqrt{a^2+2hs}$. By (1), its area gain $g(s)$ stays equal to $G_0$ as long as $2a_s\le p$. Beyond that, the cell walls trim sloping area from the caps, and $g(s)<G_0$.

At azimuth $\varphi$, measured from the direction of a neighbour, a cap extends to $\rho=\min[a_s,\,p/(2\cos\varphi)]$. Summing the twelve equivalent sectors gives $g=c+w$, with curved and flat parts

$$c(s)=\frac{12}{A}\int_0^{\pi/6}r\left(r-\sqrt{r^2-\rho^2}\right)d\varphi,\qquad w(s)=1-\frac{6}{A}\int_0^{\pi/6}\rho^2\,d\varphi.\tag{2}$$

Two trial fields bound $G$. Dirichlet's principle, with a potential depending on $s$ alone, puts layers of area $Ag(s)$ in series and gives an upper bound. Thomson's principle, with the flux confined to the normals that reach the upper electrode, gives a lower bound. Prisms over the flats then lie in parallel with a cone of solid angle $\Omega=Ac(t)/(R+t)^2$ and capacitance $\varepsilon\Omega R(R+t)/t$. Hence

$$G_-=w(t)+\frac{R\,c(t)}{R+t}\;\le\;G\;\le\;G_+=\left[\frac1t\int_0^t\frac{ds}{g(s)}\right]^{-1}.\tag{3}$$

Since $G_+\le G_0$ and both bounds tend to $G_0$ as $t/a\to0$, the area gain is a ceiling on the capacitance gain, approached for a dielectric much thinner than the grains.

### Question

The reference has touching hemispheres of diameter $2a$ = 30 nm and a film of thickness $t$ = 5 nm. How do the lower-electrode gain $G_0$, the upper-electrode gain $g(t)$ and the capacitance respond to each of these separate changes?

1. The cap height is halved at fixed base and pitch.
2. The pitch is widened to $2\sqrt{a^2+2at}$ = 38.7 nm.
3. The diameter is doubled to 60 nm, with the hemispheres still touching.
4. The film is thinned to 1 nm.

### Prediction by reasoning

For $p=2a$ the flats vanish when $a_s$ reaches the cell corner at $2a/\sqrt3$, that is, at $s=a^2/(6h)$. The film attains or exceeds this thickness in the reference and in changes 1 and 3. Replacing the hexagon by a disc of equal area then gives the estimate

$$g(t)\approx\frac{2}{1+\sqrt{1-A/[\pi(R+t)^2]}},\tag{4}$$

which is 1.24 for the reference.

1. **Lower caps.** The excess $G_0-1$ scales as $h^2$ and drops to one quarter. The larger $R$ also flattens the upper electrode, and (4) falls to 1.14.
2. **Wider pitch.** Coverage scales as $p^{-2}$, so $G_0-1$ is multiplied by 0.60. The coated caps no longer overlap, however, so $g(t)=G_0$ = 1.54, above the reference estimate. The two electrode areas should respond with opposite signs.
3. **Larger grains.** Each cap adds four times the area, but there are one quarter as many, so $G_0$ is unchanged. The ratio $t/a$ halves, the film fills less of the crevices, and (4) rises to 1.39.
4. **Thinner film.** Equation (1) does not contain $t$, so $G_0$ is unchanged. Since $t/a$ is smaller than in change 3, $g(t)$ should lie between that case and $G_0$. The capacitance should then grow by more than the flat-plate factor of 5.

### Calculation

Equations (1)–(3) give the following values for the model; percentage changes refer to the first row.

| Case | $G_0$ | Change (%) | $g(t)$ | Change (%) | $G_-$ | $G_+$ |
|---|---|---|---|---|---|---|
| Reference | 1.907 | – | 1.243 | – | 0.93 | 1.45 |
| 1. Lower caps | 1.227 | -35.7 | 1.146 | -7.8 | 0.90 | 1.19 |
| 2. Wider pitch | 1.544 | -19.0 | 1.544 | +24.2 | 1.18 | 1.54 |
| 3. Larger grains | 1.907 | 0 | 1.419 | +14.1 | 1.22 | 1.62 |
| 4. Thinner film | 1.907 | 0 | 1.662 | +33.7 | 1.56 | 1.77 |

All the area changes have the predicted signs, and the largest relative deviation of (4) from (2) in its three cases is 1.8%. In the reference, the capacitance gain lies at least 24% below the area gain $G_0$.

Change 1 lowers the upper bound $G_+$, whereas changes 2 and 3 raise it. Their intervals $[G_-,G_+]$ overlap that of the reference, so (3) leaves the sign of these three capacitance changes open. For change 4 the lower bound exceeds the reference's upper bound, which proves that $G$ rises: the capacitance grows by a factor between 5.4 and 9.5, against 5 for a flat electrode.